# Flat-band capacitance of a silicon MOS capacitor with a thin oxide

## Problem

A metal-oxide-semiconductor capacitor has a metal gate, an SiO$_2$ layer of thickness $t=5$ nm and p-type silicon uniformly doped with $N=10^{17}$ acceptors per cm$^3$. The temperature is 300 K. The relative permittivities are 3.9 for the oxide and 11.7 for silicon, both rough typical values.

(a) Find the small-signal capacitance per area when the silicon bands are flat, as a fraction of the oxide capacitance $C_{\rm ox}=\epsilon_{\rm ox}/t$.

(b) Find how fast this fraction changes with gate voltage at flat band.

(c) Find what fixed interface charge and interface traps do to the result.

(d) Decide how many digits of the answer can be carried over to a real device.

For parts (a) and (b), the holes obey Boltzmann statistics, every acceptor is ionized, and there is no charge in the oxide or at its interfaces.

The coordinate $x$ runs from the oxide interface ($x=0$) into the silicon. The potential $\psi(x)$ is zero deep in the silicon, and its value at the interface is $\psi_s$. Positive $\psi_s$ repels holes. The voltage $V$ is the applied gate voltage minus the gate-silicon work-function difference expressed in volts. Without oxide charge, flat band is therefore at $V=0$. The elementary charge is $q>0$.

## First estimate by scaling

At flat band the silicon is neutral everywhere, but it is not a metal. A small change of gate charge must be balanced by a small displacement of holes, and this displacement is spread over some depth $L$. The silicon then acts like an extra dielectric layer of thickness about $L$ in series with the oxide.

The depth follows from comparing two potentials. A charge density of order $qN$ spread over a depth $L$ produces a potential of order $qNL^2/\epsilon_s$. Thermal motion lets the hole density change by a sizeable fraction when the potential changes by $kT/q$. Equating the two gives

$$
L\sim\sqrt{\frac{\epsilon_s kT}{q^2N}} .
$$

With $kT/q\approx0.026$ V, this is about 13 nm. Silicon has three times the permittivity of the oxide, so 13 nm of silicon counts as about 4.3 nm of oxide. The capacitance ratio is then roughly

$$
\frac{5}{5+4.3}\approx 0.5 .
$$

Scaling does not fix the numerical factor in front of $L$. If the effective depth were half or twice this value, the ratio would be about 0.70 or 0.37. The estimate shows that the silicon matters as much as the oxide, but the factor has to come from Poisson's equation.

## Exact solution of the classical model

### Response of the silicon

The hole density is $p=N\exp(-q\psi/kT)$ and the ionized acceptors contribute $-qN$, so the charge density is $\rho=q(p-N)$. Poisson's equation, $\epsilon_s\psi''=-\rho$, becomes

$$
\epsilon_s\frac{d^2\psi}{dx^2}=qN\left(1-e^{-q\psi/kT}\right).
$$

Near flat band $|q\psi/kT|\ll1$, and $1-e^{-q\psi/kT}\approx q\psi/kT$. Therefore

$$
\frac{d^2\psi}{dx^2}=\frac{\psi}{L^2},\qquad
L=\sqrt{\frac{\epsilon_s kT}{q^2N}} .
$$

The general solution is a sum of $e^{x/L}$ and $e^{-x/L}$. The growing part is excluded because $\psi$ vanishes in the bulk, which leaves $\psi=\psi_s e^{-x/L}$.

The silicon charge per area is the integral of $\rho$:

$$
Q_s=\int_0^\infty\rho\,dx=-\epsilon_s\int_0^\infty\psi''\,dx
=\epsilon_s\psi'(0)=-\frac{\epsilon_s\psi_s}{L}.
$$

The third step uses $\psi'(\infty)=0$. A positive surface potential removes holes and leaves negative charge, as the sign says. The silicon capacitance is defined as a positive quantity,

$$
C_s=-\frac{dQ_s}{d\psi_s}=\frac{\epsilon_s}{L}.
$$

The undetermined factor in the scaling estimate is thus one: the silicon responds like a slab of thickness $L$.

### Oxide and silicon in series

Let $Q_g$ be the gate charge per area. The voltage is shared between the oxide and the silicon:

$$
V=\frac{Q_g}{C_{\rm ox}}+\psi_s .
$$

Overall neutrality gives $Q_g=-Q_s$, hence $dQ_g=C_s\,d\psi_s$. Differentiating the voltage with respect to $Q_g$ gives

$$
\frac1C=\frac{dV}{dQ_g}=\frac1{C_{\rm ox}}+\frac1{C_s}.
$$

With $R=C_{FB}/C_{\rm ox}$, the result is

$$
R=\frac{1}{1+a},\qquad
a=\frac{C_{\rm ox}}{C_s}=\frac{\epsilon_{\rm ox}L}{\epsilon_s t}.
$$

### Numbers for part (a)

The silicon permittivity is $11.7\times8.854\times10^{-14}=1.036\times10^{-12}$ F/cm. The thermal voltage is 0.02585 V. Thus

$$
L^2=\frac{(1.036\times10^{-12})(0.02585)}
{(1.602\times10^{-19})(10^{17})}\ {\rm cm^2}
=1.672\times10^{-12}\ {\rm cm^2},
$$

and $L=12.93$ nm. The permittivity ratio is $3.9/11.7=1/3$, so

$$
a=\frac{12.93}{3\times5}=0.862,\qquad
R=\frac1{1.862}=0.537 .
$$

The oxide capacitance is 0.691 µF/cm$^2$ and the silicon capacitance is 0.801 µF/cm$^2$. In series they give 0.371 µF/cm$^2$. The answer to part (a) is $C_{FB}\approx0.54\,C_{\rm ox}$.

A finite-difference solution of the nonlinear Poisson equation, joined to the oxide and differentiated numerically with respect to $V$, also gives 0.5371.

### Limits and a second case

For a thick oxide, $t\gg L/3$, the ratio approaches one because the silicon adds little to the total thickness. For a thin oxide, $t\ll L/3$, it approaches $3t/L$ and the silicon dominates. The two contributions are equal at $t=L/3\approx4.3$ nm for the present doping.

Now take $N=10^{15}$ cm$^{-3}$ and $t=20$ nm at the same temperature. The doping is 100 times lower, so $L$ is ten times larger; the oxide is four times thicker. Hence $a=0.862\times10/4=2.15$ and $R=0.317$. The nonlinear Poisson solution agrees with the formula for this case within $10^{-4}$ in the ratio.

Minority electrons were left out. If their bulk density is $r$ times the hole density and they follow the signal, both carriers screen. The linear charge response is multiplied by $1+r$, so $L$ is divided by $\sqrt{1+r}$ and $C_s$ is multiplied by $\sqrt{1+r}$. Here $r$ is roughly $10^{-14}$, and the correction is negligible at flat band. Strong inversion is a different regime, where electrons cannot be omitted.

## Beyond the linear response

### The charge law

The linear result can be recovered from the full charge law, which also supplies the slope. Write $u=q\psi/kT$. Poisson's equation is $u''=(1-e^{-u})/L^2$. Multiplying by $u'$ and integrating from the bulk, where $u=u'=0$, gives

$$
\frac{(u')^2}{2}=\frac{G(u)}{L^2},\qquad G(u)=e^{-u}+u-1 .
$$

The potential decays into the silicon, so $u'(0)$ has the sign opposite to $u_s=q\psi_s/kT$. Since $Q_s=\epsilon_s(kT/q)u'(0)$,

$$
Q_s=-{\rm sgn}(u_s)\,\frac{\sqrt2\,\epsilon_s kT}{qL}\sqrt{G(u_s)} .
$$

Differentiation with respect to $\psi_s$, using $G'=1-e^{-u}$, gives

$$
C_s=\frac{\epsilon_s}{L}\,{\rm sgn}(u_s)\,
\frac{1-e^{-u_s}}{\sqrt{2G(u_s)}} .
$$

At $u_s=0$ this is zero divided by zero, so it must be expanded. The numerator is $u_s(1-u_s/2+\dots)$. In the denominator, $2G=u_s^2(1-u_s/3+\dots)$, whose square root is $|u_s|(1-u_s/6+\dots)$. The signs cancel and

$$
C_s=\frac{\epsilon_s}{L}\left(1-\frac{u_s}{2}+\frac{u_s}{6}+\dots\right)
=\frac{\epsilon_s}{L}\left(1-\frac{u_s}{3}+\dots\right).
$$

The limit is $\epsilon_s/L$ from either side. Depletion ($u_s>0$) lowers the capacitance and accumulation raises it.

### Slope at flat band, part (b)

Let $c=C_s/C_{\rm ox}$, so that $C/C_{\rm ox}=c/(1+c)$. Its derivative with respect to $c$ is $1/(1+c)^2$. The expansion gives $dc/d\psi_s=-(q/3kT)c$ at flat band. The voltage relation gives $dV=(1+c)\,d\psi_s$. The chain rule then yields

$$
\frac{d(C/C_{\rm ox})}{dV}
=-\frac{q}{3kT}\frac{c}{(1+c)^3}
=-\frac{q}{3kT}R(1-R)^2 .
$$

The last form uses $R=c/(1+c)$ and $1-R=1/(1+c)$. Numerically,

$$
-\frac{0.537\times(0.463)^2}{3\times0.02585\ {\rm V}}
=-1.48\ {\rm V^{-1}} .
$$

A voltage error of 10 mV therefore changes the ratio by about 0.015. The numerical Poisson solution gives the same slope, $-1.48$ V$^{-1}$.

### Why the depletion approximation fails here

The depletion approximation replaces the gradual hole profile by a layer of width $W$ without holes, followed by neutral silicon. Then $Q_g=qNW$ and $\psi_s=qNW^2/(2\epsilon_s)$. With $w=C_{\rm ox}W/\epsilon_s$, the voltage is

$$
V=\frac{qN\epsilon_s}{2C_{\rm ox}^2}\left(w^2+2w\right).
$$

Completing the square gives $(1+w)^2=1+2C_{\rm ox}^2V/(qN\epsilon_s)$. The series capacitance is $C/C_{\rm ox}=1/(1+w)$, or

$$
\frac{C}{C_{\rm ox}}=
\left(1+\frac{2C_{\rm ox}^2V}{qN\epsilon_s}\right)^{-1/2}.
$$

At $V=0$ this gives one instead of 0.54. The assumed layer has vanished, and the finite depth $L$ over which holes respond has been discarded. At $V=50$ mV the approximation gives 0.508, while the nonlinear Poisson solution gives 0.463.

## Fixed charge and interface traps, part (c)

Let a fixed charge $Q_f$ per area sit at the oxide-silicon interface. Neutrality now reads $Q_g+Q_f+Q_s=0$. At flat band $Q_s=0$, so $Q_g=-Q_f$ and

$$
V_{FB}=-\frac{Q_f}{C_{\rm ox}} .
$$

Because $Q_f$ is constant, $dQ_g=-dQ_s$ still holds. The derivation of the series capacitance is unchanged: fixed charge moves the flat-band point along the voltage axis without changing the capacitance there.

For a positive charge of $10^{11}$ elementary charges per cm$^2$,

$$
V_{FB}=-\frac{1.602\times10^{-8}\ {\rm C/cm^2}}
{6.906\times10^{-7}\ {\rm F/cm^2}}=-23\ {\rm mV}.
$$

At this voltage the Poisson solution gives 0.537, as before. At the unshifted voltage $V=0$ the silicon is already slightly depleted and the ratio is 0.503. The slope explains the difference: $0.537-1.48\times0.023=0.503$.

Interface traps behave differently because their charge depends on $\psi_s$. Let $D_{it}$ be their density per area and energy. Raising $\psi_s$ by $d\psi_s$ lowers the trap levels by $q\,d\psi_s$ relative to the Fermi level. An additional $qD_{it}\,d\psi_s$ electrons per area are captured, with charge $-q^2D_{it}\,d\psi_s$. If the traps follow the signal, they add

$$
C_{it}=q^2D_{it}
$$

in parallel with $C_s$, and

$$
\frac{C}{C_{\rm ox}}=\frac{C_s+C_{it}}{C_{\rm ox}+C_s+C_{it}} .
$$

For $D_{it}=10^{11}$ cm$^{-2}$ eV$^{-1}$, $C_{it}=0.016$ µF/cm$^2$ and the ratio is $0.817/1.508=0.542$. For a density ten times larger it is 0.582. Traps too slow for the signal add no capacitance at the true flat-band point. Their static charge can still shift that point and stretch the voltage axis.

## Comparison and validity, part (d)

The scaling estimate of 0.5 and the classical result of 0.537 differ by 0.037, or 7% of the latter. The estimate did well because the factor left open by scaling turned out to be one. The remaining difference comes from rounding the estimate to one digit. The larger question is how well the classical model describes the device.

### Holes near the oxide wall

A hole wave function must nearly vanish at the high oxide barrier. For a hard wall, standing waves have density proportional to $2\sin^2(kx)=1-\cos(2kx)$. A hole of mass $m$ has the Boltzmann weight $e^{-\lambda^2k^2}$, with $\lambda=\hbar/\sqrt{2mkT}$. Averaging the cosine with this Gaussian gives $e^{-x^2/\lambda^2}$, so the hole density is reduced by the factor

$$
1-e^{-x^2/\lambda^2}.
$$

A rough mass of 0.3 electron masses gives $\lambda=2.2$ nm. The missing holes correspond to an empty layer of thickness $\int_0^\infty e^{-x^2/\lambda^2}dx=\sqrt\pi\lambda/2=2.0$ nm, which is not small beside $L$.

Multiplying the classical density by this factor in the nonlinear Poisson equation lowers the ratio at $V=0$ to 0.509. The bands are then no longer strictly flat: unbalanced acceptors near the wall make $\psi_s=-2$ mV. The oxide field vanishes only at $V\approx-4$ mV, where the ratio is 0.514. This is a local estimate with one isotropic mass, not a calculation of the hole subbands. Hole masses depend on the band and on the surface orientation, and the result moves with them: the ratio at $V=0$ is 0.504 for a mass of 0.2 and 0.515 for a mass of 0.5, so the shift is known only as about $-0.02$ to $-0.03$.

The shift matters when flat band is located by looking for the ratio 0.537 on a measured curve. With the classical slope, a deficit of 0.028 corresponds to $0.028/1.48\approx0.019$ V. The curve with the quantum wall is somewhat flatter than the classical one, so the actual error is a little larger: the chosen point would lie about 23 mV below $V=0$ for the mass of 0.3, and between about 17 and 29 mV below it for masses from 0.5 to 0.2. Interpreted as fixed charge, this would be roughly $+10^{11}$ elementary charges per cm$^2$ that are not there.

### Dopants, gate and temperature

For acceptors 45 meV above the valence band, with rough band parameters, the ionized fraction is $f=0.936$. Raising $\psi$ both removes holes and ionizes more acceptors. The holes contribute $Nf$ to the screening density. The acceptors contribute $Nf(1-f)$, because their occupation responds in proportion to both the ionized and the neutral fraction. The sum is $Nf(2-f)=0.996N$, and the ratio stays at 0.537. If the acceptor charge cannot follow the signal, the screening density is $Nf$ and the ratio is 0.529. Fermi statistics in the substrate leave 0.537 unchanged to three digits.

A polysilicon gate with $10^{20}$ electrons per cm$^3$ has its own screening length, 0.60 nm when Fermi statistics are included. If the effect of the oxide wall on the gate electrons is ignored, the gate is also at flat band when there is no fixed charge, and this length adds to $L$. The ratio becomes 0.526. In a real gate the wall pushes the electrons back, as it does the holes in the substrate. This lowers the ratio further and also shifts the flat-band voltage, so 0.526 understates the effect of the gate. The silicon is then no longer at flat band at $V=0$, and the ratio there can lie well below the flat-band value.

At fixed doping and full ionization, $L$ grows as $\sqrt T$. The classical ratio is 0.560 at 250 K and 0.501 at 400 K.

### The real device

An oxide of 5 nm and a doping near $10^{17}$ cm$^{-3}$ are ordinary values for silicon transistors working at a few volts. The fixed-charge and trap densities of $10^{11}$ used above are plausible for a moderately good interface; $10^{12}$ traps per cm$^2$ and eV represents a poor or damaged one. Uniform doping is an assumption that processed devices often break. Since $a\propto N^{-1/2}$, a small uniform change of doping gives $dR=\tfrac12R(1-R)\,dN/N$. Thus 10% more doping raises $R$ by about 0.012. A profile that varies within a distance $L$ needs its own Poisson solution.

Breakdown and leakage do not limit this example. The fixed charge produces an oxide field of 0.05 MV/cm, against a breakdown field of roughly 10 MV/cm. For the electron density of the polysilicon gate above, a rough estimate of direct tunnelling through a 3.1 eV barrier, with an assumed mass of 0.5 electron masses in the oxide, gives a conductance of order $10^{-18}$ of the capacitive one at 100 kHz. The power of ten is very sensitive to this mass, but even a mass of 0.3 gives only about $10^{-12}$. A metal gate has more electrons, by a few powers of ten at most, which leaves the leakage negligible. Leakage through defects is not included in that estimate.

Among the corrections computed above for incomplete ionization, Fermi statistics, the screening length of a polysilicon gate and $10^{11}$ responding traps, none is as large as the estimated quantum shift of $-0.028$. The exclusion of a polysilicon gate's electrons from the oxide wall is not part of this comparison. The classical model gives 0.54 to two digits. For a real capacitor with these nominal parameters, the defensible statement is that the ratio at the device's own flat-band voltage is about one half, with the second digit depending on the quantum hole profile, the gate, the traps and the actual doping. For example, adding the separate shifts from the quantum wall in the substrate and from the screening length of a polysilicon gate gives $0.537-0.028-0.011\approx0.50$. The shift of $-0.028$ belongs to $V=0$; at zero oxide field it is $-0.023$, and the sum still rounds to 0.50. This sum leaves out the exclusion of gate electrons from the oxide wall, which also moves flat band away from $V=0$. The numerical output lists the separate cases.

## Values computed for the example and the checks

```
Temperature: 300 K; thermal voltage: 25.852 mV
Acceptor density: 1.0e+17 cm^-3
Oxide thickness: 5.0 nm
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Debye length L: 12.93 nm
Parameter a = C_ox/C_s: 0.8619
Oxide capacitance: 0.6906 uF/cm2
Silicon flat-band capacitance: 0.8013 uF/cm2
Total flat-band capacitance: 0.3709 uF/cm2
C_FB/C_ox, formula: 0.53708
C_FB/C_ox, nonlinear Poisson: 0.53708
Minority/majority density, rough: 1.0e-14
Slope of C/C_ox, formula: -1.484 1/V
Slope of C/C_ox, Poisson: -1.484 1/V
Test voltage above flat band: 50 mV
C/C_ox there, depletion approximation: 0.5081
C/C_ox there, nonlinear Poisson: 0.4632
Fixed positive charge density: 1.0e+11 cm^-2
Flat-band voltage shift: -23.20 mV
C/C_ox at shifted flat band: 0.5371
C/C_ox at unshifted voltage: 0.5025
C/C_ox, responding traps 1e11 /(cm2 eV): 0.5420
C/C_ox, responding traps 1e12 /(cm2 eV): 0.5820
Acceptor ionization energy: 45 meV
Valence-band effective density: 3.1e+19 cm^-3
Ionized acceptor fraction: 0.9356
C/C_ox, acceptors follow signal: 0.5366
C/C_ox, acceptor charge frozen: 0.5288
C/C_ox, Fermi statistics in substrate: 0.5369
Polysilicon gate electron density: 1.0e+20 cm^-3
Conduction-band effective density: 2.9e+19 cm^-3
Gate screening length: 0.595 nm
C/C_ox with polysilicon gate: 0.5259
Hole mass in wall estimate: 0.30 electron masses
Quantum wall length lambda: 2.22 nm
Missing-hole layer thickness: 1.96 nm
C/C_ox at V=0 with quantum wall: 0.5092
Surface potential with quantum wall: -2.06 mV
C_FB/C_ox at 250 K, full ionization: 0.5597
C_FB/C_ox at 400 K, full ionization: 0.5012
Oxide field from fixed charge: 0.0464 MV/cm
Tunnel barrier: 3.1 eV; mass: 0.5 electron masses
Tunnelling exponent: 63.8
Signal frequency for leakage: 100 kHz
Tunnel/capacitive conductance, rough: 1.4e-18
```
